# Static and dynamic carrier screening of LO phonons in polar semiconductors: test program

```python
"""Longitudinal modes of a doped polar semiconductor.
Result under test: w^2 = wTO^2 + D2/eps_c(q,w), D2 = wLO^2 - wTO^2.
Static carriers: eps_c = 1 + ks^2/q^2, so w -> wTO as q -> 0.
Dynamic carriers at q -> 0: eps_c = 1 - wp^2/w^2, giving two modes,
the upper above wLO and the lower below wTO if collisions are weak.
wp: plasma frequency screened by eps_inf; ks: screening wavevector.
Internal units are atomic units; printed units are stated.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.signal import find_peaks
from scipy.special import expit

pi = np.pi
meV = 1e-3 / sc.physical_constants["Hartree energy in eV"][0]
bohr_nm = sc.physical_constants["Bohr radius"][0] * 1e9
per_nm = bohr_nm
per_cm3 = (bohr_nm * 1e-7) ** 3
wavenumber = sc.e * 1e-3 / (sc.h * sc.c * 100)

# Rough typical parameters of n-type GaAs
wTO, wLO = 33 * meV, 36 * meV
eps_inf, mass, temperature = 11.0, 0.067, 300.0
density_cm3, mobility, gap_eV = 1e18, 3000.0, 1.42
lattice_nm, reduced_mass_u = 0.565, 36.0
n0 = density_cm3 * per_cm3
kT = sc.k * temperature / sc.e * 1e3 * meV
D2 = wLO**2 - wTO**2
eps_0 = eps_inf * wLO**2 / wTO**2
cells = 4 / (lattice_nm / bohr_nm) ** 3
ion_mass = reduced_mass_u * sc.atomic_mass / sc.m_e
born = np.sqrt(D2 * eps_inf * ion_mass / (4 * pi * cells))


def plasma(n, m=mass):
    return np.sqrt(4 * pi * n / (eps_inf * m))


def two_modes(wp):
    total = wLO**2 + wp**2
    upper2 = (total + np.sqrt(total**2 - 4 * wp**2 * wTO**2)) / 2
    return wp * wTO / np.sqrt(upper2), np.sqrt(upper2)


def dynamical_matrix(n, m, q=0.0, compressibility=1.0):
    """Mass-weighted Hessian of the energy of ions and carriers."""
    def energy(w, x):
        polarization = cells * born * w - n * x
        return (0.5 * cells * ion_mass * wTO**2 * w**2
                + 2 * pi * polarization**2 / eps_inf
                + 0.5 * (n * q * x) ** 2 / compressibility)
    kww, kxx = 2 * energy(1, 0), 2 * energy(0, 1)
    kwx = energy(1, 1) - energy(1, 0) - energy(0, 1)
    root_mass = np.sqrt([cells * ion_mass, n * m])
    return np.array([[kww, kwx], [kwx, kxx]]) / np.outer(root_mass, root_mass)


# Mechanical modes against the formula and the bounds
for n in np.logspace(14, 21, 29) * per_cm3:
    wp = plasma(n)
    mechanical = np.sqrt(np.linalg.eigvalsh(dynamical_matrix(n, mass)))
    assert np.allclose(mechanical, two_modes(wp), rtol=1e-7)
    assert mechanical[0] < min(wTO, wp)
    assert mechanical[1] > max(wLO, wp)

wp0 = plasma(n0)
low0, up0 = two_modes(wp0)
_, vectors = np.linalg.eigh(dynamical_matrix(n0, mass))
eps_modes = 1 - wp0**2 / np.array([low0, up0]) ** 2
pol_ratio = []
for j in range(2):
    w = vectors[0, j] / np.sqrt(cells * ion_mass)
    x = vectors[1, j] / np.sqrt(n0 * mass)
    pol_ratio.append(-n0 * x / (cells * born * w))
assert np.allclose(pol_ratio, 1 / eps_modes - 1, rtol=1e-6)
assert pol_ratio[0] < -1 and pol_ratio[1] > 0 and 0 < eps_modes[1] < 1

# Quantum phonon and plasmon coupled by the Frohlich vertex
q_any = 0.01 * per_nm
g2 = 2 * pi * wLO / q_any**2 * (1 / eps_inf - 1 / eps_0)
coupling = np.sqrt(g2 * n0 * q_any**2 / (2 * mass * wp0))
levels = 20
lower_op = np.diag(np.sqrt(np.arange(1, levels)), 1)
number, one = np.diag(np.arange(levels)), np.eye(levels)
position = lower_op + lower_op.T
hamiltonian = (wLO * np.kron(number, one) + wp0 * np.kron(one, number)
               + coupling * np.kron(position, position)) / wLO
spectrum_q = np.linalg.eigvalsh(hamiltonian) * wLO
quantum = spectrum_q[1:3] - spectrum_q[0]
assert np.allclose(quantum, [low0, up0], rtol=1e-4)


# Carrier response at zero temperature
def angular(u):
    return u + (1 - u * u) / 2 * np.log((u + 1) / (u - 1))


def chi0(q, z, kF):
    z = np.asarray(z, dtype=complex)
    u_minus = mass * (z - q**2 / (2 * mass)) / (q * kF)
    u_plus = mass * (z + q**2 / (2 * mass)) / (q * kF)
    return mass * kF**2 / (2 * pi**2 * q) * (angular(u_minus) - angular(u_plus))


def eps_carrier(q, z, kF):
    return 1 - 4 * pi / (eps_inf * q**2) * chi0(q, z, kF)


kF0 = (3 * pi**2 * n0) ** (1 / 3)
vF0, EF0 = kF0 / mass, kF0**2 / (2 * mass)
nodes, weights = np.polynomial.legendre.leggauss(60)
q_finite = 0.05 * per_nm
for z in (up0, (0.5 + 0.5j) * vF0 * q_finite):
    k = (nodes[:, None] + 1) * kF0 / 2
    change = k * q_finite * nodes[None, :] / mass + q_finite**2 / (2 * mass)
    integrand = k**2 * (1 / (z - change) - 1 / (z + change))
    direct = (weights @ integrand @ weights) * kF0 / 2 / (2 * pi**2)
    assert abs(direct / chi0(q_finite, z, kF0) - 1) < 1e-6


def rpa_modes(q):
    def condition(w):
        return ((w**2 - wTO**2) * eps_carrier(q, w, kF0).real - D2) / D2
    edge = vF0 * q + q**2 / (2 * mass)
    return np.array([brentq(condition, 1.03 * edge, wTO),
                     brentq(condition, wLO, 3 * wLO)])


assert np.allclose(rpa_modes(0.002 * per_nm), [low0, up0], rtol=3e-4)
rpa_finite = rpa_modes(q_finite)
# The same roots from the phonon self-energy with the screened response
g2_finite = 2 * pi * wLO / q_finite**2 * (1 / eps_inf - 1 / eps_0)
for w in rpa_finite:
    bare = chi0(q_finite, w, kF0).real
    screened = bare / (1 - 4 * pi * bare / (eps_inf * q_finite**2))
    assert abs((wLO**2 + 2 * wLO * g2_finite * screened) / w**2 - 1) < 1e-8

# Slow and fast driving of the carriers, relative to static response
q_test = 0.02 * kF0
static = chi0(q_test, 1e-12j * vF0 * q_test, kF0)
slow = chi0(q_test, (0.1 + 1e-9j) * vF0 * q_test, kF0) / static
fast = chi0(q_test, 10 * vF0 * q_test, kF0) / static
assert abs(slow - 1) < 0.2 and -0.01 < fast.real < 0

# Thermal carriers
gx, gw = np.polynomial.legendre.leggauss(600)
E_max = 1000 * meV
k_max = np.sqrt(2 * mass * E_max)
kk, kw = (gx + 1) * k_max / 2, gw * k_max / 2


def band(alpha):
    parabolic = kk**2 / (2 * mass)
    energy = 2 * parabolic / (1 + np.sqrt(1 + 4 * alpha * parabolic))
    return energy, kk / (mass * (1 + 2 * alpha * energy))


def thermal(n, alpha=0.0):
    """Chemical potential, dn/dmu and optical mass at fixed density."""
    energy, velocity = band(alpha)

    def excess(mu):
        return np.log(kw @ (kk**2 * expit((mu - energy) / kT)) / pi**2 / n)
    mu = brentq(excess, -600 * meV, 600 * meV, xtol=1e-14)
    f = expit((mu - energy) / kT)
    slope = f * (1 - f) / kT
    dndmu = kw @ (kk**2 * slope) / pi**2
    drude = kw @ (kk**2 * velocity**2 * slope) / (3 * pi**2)
    return mu, dndmu, n / drude


def static_eps_direct(q, mu):
    """Static response integrated from its definition."""
    x, xw = np.polynomial.legendre.leggauss(40)
    centre = kk[:, None] ** 2 / (2 * mass) + q**2 / (8 * mass)
    half = kk[:, None] * q * x[None, :] / (2 * mass)
    difference = expit((mu - centre + half) / kT) - expit((mu - centre - half) / kT)
    chi = (kw * kk**2) @ (difference / (-2 * half)) @ xw / (2 * pi**2)
    return 1 - 4 * pi * chi / (eps_inf * q**2)


mu0, dndmu0, mass_check = thermal(n0)
assert abs(mass_check / mass - 1) < 1e-6
ks0 = np.sqrt(4 * pi * dndmu0 / eps_inf)

q_small = 0.001 * per_nm
table = []
for n_cm3 in (1e15, 1e16, 1e17, 1e18):
    n = n_cm3 * per_cm3
    mu, dndmu, _ = thermal(n)
    ks = np.sqrt(4 * pi * dndmu / eps_inf)
    eps_static = static_eps_direct(q_small, mu)
    assert abs(eps_static / (1 + ks**2 / q_small**2) - 1) < 2e-3
    adiabatic = np.sqrt(wTO**2 + D2 / eps_static)
    closer = np.sqrt(wTO**2 + D2 / static_eps_direct(q_small / 10, mu))
    assert wTO < closer < adiabatic and (closer - wTO) / (wLO - wTO) < 1e-3
    table.append((n_cm3, plasma(n), ks, adiabatic, *two_modes(plasma(n))))

n_low = 1e15 * per_cm3
shift = np.sqrt(np.linalg.eigvalsh(dynamical_matrix(n_low, mass))[1]) - wLO
shift_formula = plasma(n_low) ** 2 * D2 / (2 * wLO**3)
assert abs(shift / shift_formula - 1) < 0.01

# Removing carrier inertia restores the adiabatic frequency
q_mid = 0.1 * per_nm
light = dynamical_matrix(n0, mass * 1e-6, q_mid, dndmu0)
adiabatic_mid = np.sqrt(wTO**2 + D2 * q_mid**2 / (q_mid**2 + ks0**2))
assert abs(np.sqrt(np.linalg.eigvalsh(light)[0]) / adiabatic_mid - 1) < 1e-5
inertia = [(s, np.sqrt(np.linalg.eigvalsh(dynamical_matrix(n0, mass * s))[0]))
           for s in (1.0, 0.1, 0.01)]
assert inertia[0][1] < inertia[1][1] < inertia[2][1] < wTO


# Collisions: mechanical friction against the Drude dielectric function
def collision_rate(mobility_cm2):
    tau = mobility_cm2 * 1e-4 * mass * sc.m_e / sc.e
    return sc.hbar / tau / sc.e * 1e3 * meV


def damped_modes(n, gamma):
    motion = np.zeros((4, 4))
    motion[:2, 2:] = np.eye(2)
    motion[2:, :2] = -dynamical_matrix(n, mass) / wLO**2
    motion[3, 3] = -gamma / wLO
    w = 1j * np.linalg.eigvals(motion) * wLO
    w = w[w.real > 1e-3 * meV]
    w = w[np.argsort(w.real)]
    eps = 1 - plasma(n) ** 2 / (w * (w + 1j * gamma))
    assert np.allclose(w**2, wTO**2 + D2 / eps, rtol=1e-6)
    return w


gamma0 = collision_rate(mobility)
damped = damped_modes(n0, gamma0)
assert len(damped) == 2 and damped[1].real > wLO and damped[0].real < wTO
dilute = damped_modes(n_low, gamma0)
assert len(dilute) == 1 and dilute[0].real > wLO
bad_density, bad_mobility = 2e19, 40.0
gamma_bad = collision_rate(bad_mobility)
bad = damped_modes(bad_density * per_cm3, gamma_bad)
assert len(bad) == 1 and wTO < bad[0].real < wLO

# Finite wavevector and temperature together
E_nodes, E_weights = (gx + 1) * E_max / 2, gw * E_max / 2
occupation = expit((mu0 - E_nodes) / kT)
E_weights = E_weights * occupation * (1 - occupation) / kT
k_nodes = np.sqrt(2 * mass * E_nodes)


def eps_thermal(q, z):
    z = np.atleast_1d(z)
    return eps_carrier(q, z[:, None], k_nodes[None, :]) @ E_weights + (
        1 - E_weights.sum())


hot_static = eps_thermal(q_mid, 1e-12j * wLO)[0].real
assert abs(hot_static / static_eps_direct(q_mid, mu0) - 1) < 2e-3
w_grid = np.arange(10, 70, 0.05) * meV
z_grid = w_grid + 0.1j * meV
response = 1 / (z_grid**2 - wTO**2 - D2 / eps_thermal(q_finite, z_grid))
phonon_spectrum = -response.imag
peaks, _ = find_peaks(phonon_spectrum, prominence=0.02 * phonon_spectrum.max())
hot_peaks = w_grid[peaks]
assert len(hot_peaks) == 2
assert hot_peaks[0] < wTO and hot_peaks[1] > wLO

# Nonparabolic band at the same density and temperature
alpha = (1 - mass) ** 2 / (gap_eV * 1e3 * meV)
_, _, optical_mass = thermal(n0, alpha)
assert optical_mass > mass
low_np, up_np = two_modes(plasma(n0, optical_mass))
assert low_np < wTO and up_np > wLO


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("Rough n-type GaAs inputs")
show("TO energy", wTO / meV, "meV", 1)
show("LO energy", wLO / meV, "meV", 1)
print(f"eps_inf {eps_inf:.1f}, mass {mass:.3f} m_e, T {temperature:.0f} K")
print(f"density {density_cm3:.1e} cm^-3, mobility {mobility:.0f} cm2/Vs")
print(f"gap {gap_eV:.2f} eV, lattice constant {lattice_nm:.3f} nm")
show("ionic reduced mass", reduced_mass_u, "u", 1)
show("static constant eps_0", eps_0, "", 2)
show("Born charge implied by the splitting", born, "e", 2)
show("D2 = wLO^2 - wTO^2", D2 / meV**2, "meV^2", 1)
print("Example, collisionless, q -> 0")
show("plasma energy", wp0 / meV, "meV", 2)
for name, w, e, p in zip(("lower", "upper"), (low0, up0), eps_modes, pol_ratio):
    print(f"{name}: {w/meV:.2f} meV = {w/meV*wavenumber:.1f} cm^-1, "
          f"eps_c {e:.3f}, P_carrier/P_ion {p:.3f}")
print(f"number-state energies: {quantum[0]/meV:.2f}, {quantum[1]/meV:.2f} meV")
show("adiabatic limit q -> 0 (TO)", wTO / meV * wavenumber, "cm^-1", 1)
show("LO without carriers", wLO / meV * wavenumber, "cm^-1", 1)
print("Density scan; adiabatic value at q = 0.001 nm^-1, 300 K")
print("n(cm^-3) wp(meV) ks(nm^-1) adiabatic lower upper(meV)")
for n_cm3, wp, ks, ad, low, up in table:
    print(f"{n_cm3:.0e} {wp/meV:.3f} {ks/per_nm:.4f} "
          f"{ad/meV:.4f} {low/meV:.4f} {up/meV:.4f}")
show("upper shift above LO at 1e15 cm^-3", shift / meV, "meV", 5)
show("same shift, low-density formula", shift_formula / meV, "meV", 5)
print("Lower mode when carrier inertia is reduced, q = 0")
for scale, w in inertia:
    print(f"mass factor {scale:.2f}: {w/meV:.3f} meV")
print("Carrier response divided by its static value, T = 0")
print(f"w = 0.1 vF q: {slow.real:.3f} {slow.imag:+.3f} i")
print(f"w = 10 vF q: {fast.real:.5f}")
print("Neglected effects in the example")
show("Fermi energy at T = 0", EF0 / meV, "meV", 1)
show("thermal energy", kT / meV, "meV", 1)
show("wLO/vF at T = 0", wLO / vF0 / per_nm, "nm^-1", 3)
show("collision energy hbar/tau", gamma0 / meV, "meV", 2)
for name, w in zip(("lower", "upper"), damped):
    print(f"with collisions, {name}: {w.real/meV:.2f} meV, "
          f"full width {-2*w.imag/meV:.2f} meV")
print(f"q = 0.05 nm^-1, T = 0: {rpa_finite[0]/meV:.2f}, "
      f"{rpa_finite[1]/meV:.2f} meV")
print(f"q = 0.05 nm^-1, 300 K peaks: {hot_peaks[0]/meV:.2f}, "
      f"{hot_peaks[1]/meV:.2f} meV")
show("nonparabolic optical mass, 300 K", optical_mass, "m_e", 4)
print(f"nonparabolic modes: {low_np/meV:.2f}, {up_np/meV:.2f} meV")
print(f"1e15 cm^-3 with same collisions: {len(dilute)} oscillating mode, "
      f"{dilute[0].real/meV:.4f} meV")
print(f"Strong scattering: n {bad_density:.0e} cm^-3, "
      f"mobility {bad_mobility:.0f} cm2/Vs")
print(f"plasma {plasma(bad_density*per_cm3)/meV:.1f} meV, "
      f"hbar/tau {gamma_bad/meV:.1f} meV")
print(f"{len(bad)} oscillating mode: {bad[0].real/meV:.2f} meV, "
      f"full width {-2*bad[0].imag/meV:.2f} meV")
print("verified")
```

It prints:

```
Rough n-type GaAs inputs
TO energy: 33.0 meV
LO energy: 36.0 meV
eps_inf 11.0, mass 0.067 m_e, T 300 K
density 1.0e+18 cm^-3, mobility 3000 cm2/Vs
gap 1.42 eV, lattice constant 0.565 nm
ionic reduced mass: 36.0 u
static constant eps_0: 13.09
Born charge implied by the splitting: 2.21 e
D2 = wLO^2 - wTO^2: 207.0 meV^2
Example, collisionless, q -> 0
plasma energy: 43.25 meV
lower: 29.97 meV = 241.7 cm^-1, eps_c -1.084, P_carrier/P_ion -1.923
upper: 47.63 meV = 384.2 cm^-1, eps_c 0.175, P_carrier/P_ion 4.700
number-state energies: 29.97, 47.63 meV
adiabatic limit q -> 0 (TO): 266.2 cm^-1
LO without carriers: 290.4 cm^-1
Density scan; adiabatic value at q = 0.001 nm^-1, 300 K
n(cm^-3) wp(meV) ks(nm^-1) adiabatic lower upper(meV)
1e+15 1.368 0.0080 33.0485 1.2537 36.0042
1e+16 4.325 0.0251 33.0050 3.9603 36.0420
1e+17 13.678 0.0767 33.0005 12.3774 36.4676
1e+18 43.254 0.1899 33.0001 29.9659 47.6333
upper shift above LO at 1e15 cm^-3: 0.00416 meV
same shift, low-density formula: 0.00415 meV
Lower mode when carrier inertia is reduced, q = 0
mass factor 1.00: 29.966 meV
mass factor 0.10: 32.808 meV
mass factor 0.01: 32.982 meV
Carrier response divided by its static value, T = 0
w = 0.1 vF q: 0.990 +0.157 i
w = 10 vF q: -0.00335
Neglected effects in the example
Fermi energy at T = 0: 54.4 meV
thermal energy: 25.9 meV
wLO/vF at T = 0: 0.102 nm^-1
collision energy hbar/tau: 5.76 meV
with collisions, lower: 30.03 meV, full width 1.67 meV
with collisions, upper: 47.47 meV, full width 4.09 meV
q = 0.05 nm^-1, T = 0: 30.82, 49.09 meV
q = 0.05 nm^-1, 300 K peaks: 31.50, 50.20 meV
nonparabolic optical mass, 300 K: 0.0742 m_e
nonparabolic modes: 29.49, 46.00 meV
1e15 cm^-3 with same collisions: 1 oscillating mode, 36.0041 meV
Strong scattering: n 2e+19 cm^-3, mobility 40 cm2/Vs
plasma 193.4 meV, hbar/tau 432.0 meV
1 oscillating mode: 33.33 meV, full width 2.24 meV
verified
```
